The Vacuum-Level Step of a Charged Janus Monolayer

**The argument under review**

The manuscript considers a Janus monolayer with sulfur on one face and selenium on the other. When neutral, the layer has different vacuum levels on its two sides, and the difference is taken as a measure of its polarity. The authors add 10¹³ electrons per cm². The vacuum potentials now slope, so they extend the two straight lines into the layer and compare them at the centroid of its net charge. The lines meet there. The authors conclude that the charged layer has an intrinsic vacuum-level step, that this step is zero, and that doping has removed the polarity.

The observation needs to be separated from the conclusion. Must the lines meet at that plane? If so, what does their meeting say about the layer?

**What the two lines contain**

Let ρ(z) be the total charge density averaged over the plane of the layer. It includes nuclei, all electrons and every screening charge in the layer. Assume that the layer is laterally infinite and has charge-free vacuum on both sides. Define

σ = ∫ρ(z) dz,  p(z₀) = ∫ρ(z)(z − z₀) dz,

and write p for p(0). Here σ is the net charge per area and p(z₀) is the dipole per area about the plane z₀. The electrostatic potential obeys

φ″(z) = −ρ(z)/ε₀.

Because the second derivative of |z − z′| with respect to z is 2δ(z − z′), the general solution is

φ(z) = −(1/2ε₀) ∫ρ(z′)|z − z′| dz′ − Ez + c.

The constant E is a uniform field from distant charges, such as gates, and c is the zero of potential. To the right of all the layer's charge, |z − z′| = z − z′. To the left, |z − z′| = z′ − z. The two vacuum lines are therefore

φ_R(z) = −(σz − p)/(2ε₀) − Ez + c,
φ_L(z) = +(σz − p)/(2ε₀) − Ez + c.

Extend both to z₀ and subtract. The terms in E and c cancel:

φ_R(z₀) − φ_L(z₀) = (p − σz₀)/ε₀ = p(z₀)/ε₀.

An electron has energy −eφ, with e > 0. The step in its vacuum level, right minus left, is

Δ(z₀) = −e p(z₀)/ε₀ = −(e/ε₀)(p − σz₀).

Its derivative with respect to the chosen plane is

dΔ/dz₀ = eσ/ε₀.

For σ = 0 the plane does not matter, and the step is a property of the layer. For σ ≠ 0 it takes every value as z₀ moves, and it has one zero, at

Z = p/σ.

This is the centroid of the total charge. The lines must meet there, because a centroid is by definition the plane about which the first moment vanishes. The authors' observation is correct, but it would have been the same for any charge distribution with σ ≠ 0.

**Why the zero does not measure polarity**

Substitute p = σZ into the two lines, with E = 0 and c = 0:

φ_R(z) = −σ(z − Z)/(2ε₀),  φ_L(z) = +σ(z − Z)/(2ε₀).

These are the potentials of a structureless charged sheet at Z. Beyond both the layer and the plane Z, the averaged potential cannot distinguish a polar layer at one position from a plain charged sheet at another. Choosing Z as the reference absorbs the dipole into the position of the sheet; it does not remove the dipole from the layer.

A layer that is mirror-symmetric about z = 0 makes the same point. Its centroid is its midplane, so its step vanishes there. With the same added electrons, its step 0.1 nm to the right is −0.181 eV. A zero at the centroid thus occurs with and without polarity, and a nonzero value elsewhere does not prove polarity.

**A model layer with numbers**

Place the Mo plane at z = 0, the Se plane at −0.16 nm and the S plane at +0.16 nm. The neutral density is represented by narrow Gaussian sheets carrying −10, +24.5 and −14.5 μC/cm² from the Se side to the S side. These are effective model charges, chosen to give a step of realistic size. In elementary charges, 1.602 μC/cm² is 0.1 e/nm², so the excess of 4.5 μC/cm² on the S side is 0.2809 e/nm². The neutral dipole is

pₙ = −0.2809 × 0.16 = −0.0449 e/nm.

With e/ε₀ = 18.095 V nm, the neutral step is

Δₙ = 18.095 × 0.0449 ≈ 0.813 eV

at every plane. The vacuum level is higher on the S side.

The added electrons give σ = −0.1 e/nm², hence

dΔ/dz₀ = 18.095 × (−0.1) = −1.81 eV/nm.

Take first two equally charged distant gates, so that E = 0. The response described below then gives steps of 1.097 eV at the Se plane, 0.807 eV at the Mo plane and 0.518 eV at the S plane. One layer in one state gives three answers, and the spread across the layer is comparable with the neutral step itself. The zero lies at

Z = 0.807/1.81 ≈ 0.446 nm,

which is 0.29 nm outside the S nuclei. In this state of the model, the authors' reference plane is not an atomic plane. Its position depends on the gate fields, as shown below.

**Two centroids that must not be confused**

"Net-charge centroid" could also be read as the centroid of the charge that was added. Write ρ = ρₙ + δρ, where ρₙ is the neutral density and δρ is the whole change on charging, including the displacement of the other electrons. Since ∫ρₙ dz = 0, the integral of δρ is σ. Its centroid is

zₐ = (1/σ) ∫z δρ(z) dz.

About this plane the first moment of δρ is zero, so

p(zₐ) = pₙ + ∫(z − zₐ)δρ dz = pₙ.

The neutral step therefore returns at zₐ, however the layer responds. The total dipole about z = 0 is p = pₙ + σzₐ, and division by σ gives

Z = zₐ + pₙ/σ.

For the model, zₐ = −0.003 nm and pₙ/σ = 0.449 nm, which reproduces Z = 0.446 nm.

This relation settles the low-density limit. As σ → 0 with pₙ fixed and zₐ bounded, Z runs off to infinity. At 10¹² electrons per cm² it is already 4.49 nm from the Mo plane. Replacing 10¹³ electrons by 10¹³ holes reverses σ and puts Z at −0.453 nm, beyond the Se plane, although the neutral dipole has not reversed. In the opposite limit the term pₙ/σ becomes small: at 10¹⁴ electrons per cm² the linear model gives Z = 0.042 nm. That last value extends linear response to fields ten times larger and is the least secure of the set. Across vacuum the field would be about 90 MV/cm, which with a metallic image force nearly removes a 4 eV escape barrier, so the value only illustrates the formula.

Neither plane supplies an intrinsic step. One returns zero by construction and the other returns the neutral value by construction, so neither result tells us how charging changed the layer.

**How gates move the answer**

The field E cancels from the subtraction, but it can still change ρ. To follow this, treat the electronic response as a linear dielectric profile ε(z), added to the fixed neutral density. Let D be the displacement due to the carriers and the gates. The induced polarization is

P = D − D/ε = s(z)D,  s(z) = 1 − 1/ε(z).

Its charge density is −dP/dz. Integration by parts, with P = 0 in vacuum, gives the induced dipole

∫z(−dP/dz) dz = ∫P dz.

Consider a thin carrier sheet at z_c inside a slab of thickness d centred on z = 0. With balanced gates, D = −σ/2 to its left and +σ/2 to its right. Then

∫P dz = (1 − 1/ε)(σ/2)[−(z_c + d/2) + (d/2 − z_c)]
= −(1 − 1/ε)σz_c.

Adding the carriers' own dipole σz_c leaves σz_c/ε, so zₐ = z_c/ε. A carrier cloud of finite width is a sum of such sheets, and the result holds for its centre if the cloud lies inside the slab. With z_c = −0.02 nm and ε = 6, zₐ = −0.0033 nm.

A uniform external displacement Dₓ adds the dipole αDₓ, where

α = ∫s dz = d(1 − 1/ε) = 0.50 × 5/6 = 0.417 nm.

Now keep σ fixed and put all the gate charge on the Se side. The field to the right must vanish, so Dₓ + σ/2 = 0 and Dₓ = +0.05 e/nm². The step changes by

−(e/ε₀)αDₓ = −18.095 × 0.417 × 0.05 ≈ −0.377 eV.

At the Mo plane it falls from 0.807 to 0.430 eV, and Z moves from 0.446 to 0.238 nm. The lines still meet at the new Z, and the neutral 0.813 eV still appears at the new zₐ = −0.212 nm. Both planes have followed the response and hidden it.

**What can be reported without a convention**

The difference between two states with the same σ, compared at the same plane relative to the nuclei, is

Δ₁(z₀) − Δ₂(z₀) = −(e/ε₀)(p₁ − p₂).

The terms in σz₀ cancel. The gating change of −0.377 eV is therefore the same at every plane and is a legitimate result of the model.

The energy difference between two actual vacuum planes, a on the left and b on the right, is also free of convention. The lines have slopes −E_L and −E_R, so

φ(b) = φ_R(z₀) − E_R(b − z₀),
φ(a) = φ_L(z₀) + E_L(z₀ − a).

Subtracting and multiplying by −e gives

U(b) − U(a) = Δ(z₀) + eE_R(b − z₀) + eE_L(z₀ − a).

The derivative of the right side with respect to z₀ is eσ/ε₀ − eE_R + eE_L. It vanishes because Gauss's law gives E_R − E_L = σ/ε₀.

Choose a = −1.5 nm and b = 1.2 nm. With balanced gates, E_R = −0.905 V/nm and E_L = +0.905 V/nm. Using z₀ = 0,

U(b) − U(a) = 0.807 − 0.905 × 1.2 + 0.905 × 1.5 ≈ 1.079 eV.

With the single gate, E_R = 0 and E_L = 1.81 V/nm, and the difference is 0.430 + 1.81 × 1.5 ≈ 3.14 eV. Another choice of z₀ redistributes the terms without changing either sum.

**The charged periodic cell**

If the authors' potentials come from a periodic calculation with a uniform neutralizing background, the vacuum potential is not linear. In a cell of length L,

φ″ = −(ρ − σ/L)/ε₀,

so the background contributes the parabola σz²/(2ε₀L). It must be subtracted before lines are drawn. Moving the centre of the parabola adds the same linear function on both sides and leaves the step unchanged.

Suppose instead that raw tangents are drawn at z = s_R and z = −s_L. The tangent to κz²/2 at s, extended to zero, has the value κs²/2 − κs² = −κs²/2. With κ = σ/(ε₀L), the error in the electron-energy step at z₀ = 0 is

eσ(s_R² − s_L²)/(2ε₀L).

For L = 4 nm, s_R = 1.5 nm and s_L = 1.2 nm, this is −1.81 × 0.81/8 = −0.183 eV relative to the properly subtracted result in the same cell. Equal distances make the error cancel at z₀ = 0, but not at other planes. Tangents at ±s leave an error of −2eσsz₀/(ε₀L), which for s = 1.5 nm in the same cell is +0.217 eV at the S plane and −0.217 eV at the Se plane.

Subtraction does not undo the layer's response to the cell field. Let p now denote the dipole about z = 0 with open boundaries and balanced gates, and let s(z) be even. The two vacuum lines then give

φ(L/2) − φ(−L/2) = [(−σL/2 + p) + (σL/2 + p)]/(2ε₀) = p/ε₀.

The cell must make this difference zero. It adds a displacement D_c − σz/L, whose field is (1 − s)(D_c − σz/L)/ε₀. The odd part integrates to zero, so periodicity requires

p − D_c(L − α) = 0,  D_c = p/(L − α).

The extra induced dipole is αD_c, and hence

p_cell = p + αp/(L − α) = pL/(L − α).

The step at the Mo plane is multiplied by the same factor. It is 0.901 eV for L = 4 nm, 0.852 eV for 8 nm and 0.829 eV for 16 nm, against 0.807 eV with open boundaries. The excess falls from 12% to 3% of the open-boundary value. A study of cell length is therefore needed even after the parabola has been removed. For added electrons it cannot be extended without limit. The background lowers the electron energy midway between periodic images by about e|σ|L/(8ε₀), which is 3.6 eV at 16 nm; screening inside the slab reduces this to about 3.4 eV. If the layer's conduction band lies 4 eV below the mean of its two vacuum levels, electrons begin to spill into the vacuum between L = 18 and 19 nm. If the 4 eV is measured from the S-side or the Se-side level instead, the onset is near 17 or 20 nm.

**Relation to a real device**

The spacing of the atomic planes, the neutral step near 0.8 eV and the density of 10¹³ cm⁻² are rough but typical values for gated MoSSe; 10¹⁴ cm⁻² is very high. The dielectric thickness of 0.50 nm is on the thin side: out-of-plane constants near 6 are usually quoted for a thickness equal to the bulk interlayer spacing, roughly 0.6 to 0.65 nm, so a real layer probably responds more strongly to one-sided gating than the model. The dielectric constant of so thin a layer is uncertain. Raising it from 6 to 12, with the gate on the Se side, moves the step at the Mo plane from 0.430 to 0.396 eV. The effective thickness matters more: 0.65 nm instead of 0.50 nm, with the dielectric constant kept at 6, gives 0.317 eV. The assumption that devices break most plainly is the vacuum gap. One gate across vacuum implies 18 MV/cm, whereas an insulator of relative permittivity 4 carries 4.5 MV/cm, below a rough breakdown field of 10 MV/cm for good thin insulators. The general slope is dΔ/dz₀ = e(E_R − E_L), so with that insulator on the gate side and no field on the other, its magnitude drops from 1.81 to 0.45 eV/nm. The step still depends on the plane. Bonding and charge transfer at the interface would change p and are not modelled.

The static picture also requires the electrons to stay in the layer. For balanced gates, a rough 4 eV barrier and a wide vacuum gap, the tunnelling exponent is 60, or 53 with a metallic image force. At a rough 10¹⁵ attempts per second, the latter gives about 10⁻⁸ escapes per electron per second. This takes the same barrier on both sides. The layer's own step lowers the barrier by about 0.4 eV on the Se side, where the same estimate gives about 6 × 10⁻⁵ per second. The exponent without image force varies as 1/field, so one-sided gating across vacuum halves it to 30, and by the same estimate escape would be fast. These figures are for an electron with no momentum along the layer. Conduction electrons in MoSSe sit near the corner K of the Brillouin zone. In a perfect layer they must keep that momentum while tunnelling, which makes direct escape far slower. Defects and lattice vibrations can relax this restriction, so the simple estimate is only a rough guide to the risk of escape. The one-gate vacuum case is meant to illustrate the electrostatics, not to describe a practical device.

Finite width matters less here. Two nanometres above the centre of a uniformly charged disc of radius 1 μm, with gates much farther away than that radius, the vacuum line is bent by 1.8 meV. Nearer gates, or charge that can spread as in a conductor, make the bending smaller. The analysis fails when no charge-free, nearly linear vacuum region exists on one side, for example when the flake is as small as the distance at which the lines are fitted.

**Recommendation**

The claim that doping removed the polarity should be withdrawn. The authors should state σ, the reference plane and the gate fields with every step they quote, or report the energy difference between two named vacuum planes. Two charged states can be compared through their dipoles at equal σ about a common atomic plane. The neutral and the doped layer cannot be compared in this way, because their σ differs and the change in dipole then depends on the plane chosen. The numerical output lists the values for both gate arrangements.

Computed values

```
Added electron density: 1.0e+13 cm^-2
Net sheet charge: -1.602 uC/cm2
Neutral-state sheet charges, Se side / Mo / S side: -10.0 / 24.5 / -14.5 uC/cm2
Chalcogen planes at +/- 0.16 nm; carrier centre -0.02 nm
Gaussian widths, neutral / carriers: 0.04 / 0.06 nm
Slab thickness 0.50 nm, edge width 0.03 nm, permittivity 6.0
Screening length alpha: 0.4167 nm
Constant e/eps0: 18.0951 V nm
Neutral step, every plane: 0.8132 eV
Slope of step with plane: -1.8095 eV/nm
Balanced gates, step at Se plane: 1.0967 eV
Balanced gates, step at Mo plane: 0.8071 eV
Balanced gates, step at S plane: 0.5176 eV
Balanced gates, total-charge centroid: 0.4461 nm
Balanced gates, |step| at that centroid: 2.1e-08 eV
Balanced gates, added-charge centroid: -0.0033 nm
Balanced gates, step at added-charge centroid: 0.8132 eV
Balanced gates, energy at 1.2 nm minus energy at -1.5 nm: 1.0786 eV
Gate on Se side, total-charge centroid: 0.2377 nm
Gate on Se side, |step| at that centroid: 2.1e-08 eV
Gate on Se side, added-charge centroid: -0.2117 nm
Gate on Se side, step at added-charge centroid: 0.8132 eV
Gate on Se side, energy at 1.2 nm minus energy at -1.5 nm: 3.1444 eV
Gate on Se side, step at Mo plane: 0.4302 eV
Change of step by one-sided gating, every plane: -0.3770 eV
Symmetric charged layer, step 0.1 nm right of middle: -0.1810 eV
Total-charge centroid for 1e+12 cm^-2 electrons: 4.4905 nm
Total-charge centroid for 1e+14 cm^-2 electrons: 0.0416 nm
Total-charge centroid for 1e+13 cm^-2 holes: -0.4527 nm
Periodic cell 4 nm, background removed, step at Mo plane: 0.9010 eV
Periodic cell 8 nm, background removed, step at Mo plane: 0.8515 eV
Periodic cell 16 nm, background removed, step at Mo plane: 0.8287 eV
Raw tangents in 4 nm cell at -1.2 and 1.5 nm, step: 0.7178 eV
Error of raw tangents: -0.1832 eV
Step shift when grid spacing goes from 0.001 to 0.002 nm: 5.6e-09 eV
Gate on Se side, permittivity 12, step at Mo plane: 0.3955 eV
Vacuum field, balanced gates: 9.048 MV/cm
Vacuum field, one gate: 18.095 MV/cm
One-gate field in an insulator of permittivity 4: 4.524 MV/cm
Escape exponent, barrier 4.0 eV, no image force: 60.40
Escape exponent with metallic image force: 53.30
Line bending 2 nm above a flake of radius 1000 nm: 1.810 meV
Fermi energy (mass 0.5, 2 valleys, 0 K): 23.94 meV
Thermal energy at 300 K: 25.85 meV
```
